# Fourfold X levels in diamond crystals and Fu-Kane-Mele Dirac points: verification in Python

```python
# Result under test: with spin and time reversal, every level at the X point of
# the diamond space group is fourfold, and near X
#   E - E0 = +-sqrt(vpar^2 qz^2 + vperp^2 (qx^2 + qy^2)),  each sign twofold.
# In the undistorted Fu-Kane-Mele model the bands touch only at the X points,
# with vpar = |t| a and vperp = 4 |lam| a.
# Symbols: a cubic lattice constant, t nearest-neighbour hopping, lam spin-orbit
# parameter, q = k - X with X = (2 pi/a)(0,0,1), sites A at 0, B at (a/4)(1,1,1).
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.spatial import cKDTree
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
a, t, lam, dt = 6.0, 1.0, 0.1, 0.1          # angstrom, eV, eV, eV
kunit = 2 * np.pi / a
bonds = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
site_pos = np.array([[0, 0, 0], bonds[0]])
X = kunit * np.array([0.0, 0.0, 1.0])
one = np.eye(2, dtype=complex)
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def fkm(k, lam=lam, dt=0.0):
    """Bloch Hamiltonian from the bond sums; dt is added to the [111] bond."""
    k = np.asarray(k, dtype=float)
    H = np.zeros(k.shape[:-1] + (4, 4), dtype=complex)
    f = sum((t + (dt if n == 0 else 0.0)) * np.exp(1j * (k @ d))
            for n, d in enumerate(bonds))
    H[..., 0:2, 2:4] = f[..., None, None] * one
    H[..., 2:4, 0:2] = np.conj(f)[..., None, None] * one
    for i, j in itertools.permutations(range(4), 2):
        spin = np.tensordot(np.cross(bonds[i], bonds[j]), sig, axes=1)
        amp = 8j * lam / a**2 * np.exp(1j * (k @ (bonds[i] - bonds[j])))
        H[..., 0:2, 0:2] += amp[..., None, None] * spin
        amp = 8j * lam / a**2 * np.exp(-1j * (k @ (bonds[i] - bonds[j])))
        H[..., 2:4, 2:4] += amp[..., None, None] * spin
    return H


def gap(k, **kw):
    e = np.linalg.eigvalsh(fkm(k, **kw))
    return e[..., 2] - e[..., 1]


# ---- symmetry matrices at X from their action on sites and spins ----
def matrix_at_X(D):
    swap = int(np.prod(D[D != 0]) < 0)       # does the operation exchange A and B?
    shift = swap * bonds[0]
    G = D @ X - X
    site = np.zeros((2, 2), dtype=complex)
    for s in (0, 1):
        s2 = s ^ swap
        site[s2, s] = np.exp(-1j * (D @ X) @ shift + 1j * G @ site_pos[s2])
    x, y, z, w = Rotation.from_matrix(D * np.linalg.det(D)).as_quat()
    return np.kron(site, w * one - 1j * (x * sig[0] + y * sig[1] + z * sig[2]))


group = []
for perm in ((0, 1, 2), (1, 0, 2)):
    for signs in itertools.product((1, -1), repeat=3):
        D = np.zeros((3, 3))
        for i in range(3):
            D[i, perm[i]] = signs[i]
        group.append((D, matrix_at_X(D)))
TR = np.kron(np.diag([1, -1]), 1j * sig[1])  # time reversal is TR times conjugation
assert np.allclose(TR @ TR.conj(), -np.eye(4))
q = rng.normal(size=3) * 0.3
for D, U in group:
    assert np.allclose(U @ fkm(X + q) @ U.conj().T, fkm(X + D @ q), atol=1e-10)
    assert np.allclose(TR @ U.conj() @ TR.conj().T, U, atol=1e-10)
assert np.allclose(TR @ fkm(X + q).conj() @ TR.conj().T, fkm(X - q), atol=1e-10)

P = matrix_at_X(-np.eye(3))
C2x, C2y, C2z = (matrix_at_X(np.diag(s).astype(float))
                 for s in ([1, -1, -1], [-1, 1, -1], [-1, -1, 1]))
mirror = matrix_at_X(np.array([[0., 1, 0], [1, 0, 0], [0, 0, 1]]))
assert np.allclose(P @ P, np.eye(4))
for A, B, sign in ((C2x, P, -1), (C2y, P, -1), (C2z, P, 1),
                   (mirror, P, 1), (C2z, mirror, -1)):
    assert np.allclose(A @ B, sign * B @ A, atol=1e-10)
irreducibility = np.mean([abs(np.trace(U))**2 for _, U in group])
assert abs(irreducibility - 1) < 1e-10

# ---- count and examine the linear terms that symmetry allows ----
pauli4 = [one, *sig]
herm = np.array([np.kron(A, B) / 2 for A in pauli4 for B in pauli4])


def action(U, conj=False):
    images = [U @ (B.conj() if conj else B) @ U.conj().T for B in herm]
    return np.array([[np.trace(A @ im).real for im in images] for A in herm])


proj_unitary = sum(np.kron(D, action(U)) for D, U in group) / len(group)
proj_full = proj_unitary @ (np.eye(48) - np.kron(np.eye(3), action(TR, True))) / 2
n_unitary, n_full = np.trace(proj_unitary), np.trace(proj_full)
assert abs(n_unitary - 3) < 1e-9 and abs(n_full - 2) < 1e-9


def random_velocity_matrices(proj):
    c = (proj @ rng.normal(size=48)).reshape(3, 16)
    return np.tensordot(c, herm, axes=1)


V = random_velocity_matrices(proj_full)
vx, vz = np.linalg.eigvalsh(V[0])[-1], np.linalg.eigvalsh(V[2])[-1]
for _ in range(5):
    q = rng.normal(size=3)
    cone = np.sqrt(vz**2 * q[2]**2 + vx**2 * (q[0]**2 + q[1]**2))
    e = np.linalg.eigvalsh(np.tensordot(q, V, axes=1))
    assert np.allclose(e, [-cone, -cone, cone, cone], atol=1e-9)
V = random_velocity_matrices(proj_unitary)    # time reversal dropped: pairs split along qx
assert np.min(np.diff(np.linalg.eigvalsh(V[0]))) > 1e-6

# ---- many-band plane-wave model, wave vectors in units of 2 pi/a ----
E_unit = (const.hbar * kunit * 1e10)**2 / (2 * const.m_e) / const.e
depth, so_strength, cutoff = 0.3, 0.05, 14
K0 = np.array([np.array(g) + [0, 0, 1] for g in itertools.product(range(-5, 6), repeat=3)
               if len({n % 2 for n in g}) == 1])
K0 = K0[(K0**2).sum(1) <= cutoff].astype(float)


def plane_wave_levels(q=(0, 0, 0), so=so_strength, wA=1.0, wB=1.0):
    K = K0 + np.array(q)
    Q = K0[:, None] - K0[None]
    pot = -depth * np.exp(-(Q**2).sum(-1) / 8)
    pot = pot * (wA + wB * np.exp(-0.5j * np.pi * Q.sum(-1)))
    H = np.kron(np.diag((K**2).sum(1)) + pot, one)
    cross = np.cross(K[:, None], K[None])
    for i in range(3):
        H = H + np.kron(1j * so * cross[..., i] * pot, sig[i])
    return np.linalg.eigvalsh(H) * E_unit


e = plane_wave_levels()
quartets = e.reshape(-1, 4)
spread = np.max(np.ptp(quartets, axis=1))
levels = quartets[:7].mean(axis=1)
assert spread < 1e-8 and np.min(np.diff(levels)) > 1e-4
unequal = plane_wave_levels(wA=1.2, wB=0.8)[:4]
unequal_split = unequal[3] - unequal[0]
assert unequal_split > 1e-3
assert np.allclose(unequal[[0, 2]], unequal[[1, 3]], atol=1e-8)


def slope(direction, so=so_strength):
    h = 1e-5
    e = plane_wave_levels(h * np.array(direction), so)[:4]
    return (e[3] - e[0]) / 2 / (h * kunit)


s_z, s_x = slope([0, 0, 1]), slope([1, 0, 0])
s_d = slope([np.sqrt(0.5), np.sqrt(0.5), 0])
s_x0 = slope([1, 0, 0], so=0.0)
s_d0 = slope([np.sqrt(0.5), np.sqrt(0.5), 0], so=0.0)
assert s_z > 1e-2 and s_x > 1e-2 and abs(s_d / s_x - 1) < 1e-3
assert max(s_x0, s_d0) < 1e-2 * s_x
q = np.array([0.48, -0.6, 0.64]) * 1e-5       # oblique direction, unit vector times 1e-5
e = plane_wave_levels(q)[:4]
cone = kunit * np.sqrt(s_z**2 * q[2]**2 + s_x**2 * (q[0]**2 + q[1]**2))
assert abs((e[3] - e[0]) / 2 / cone - 1) < 1e-3

# ---- Fu-Kane-Mele model: closed form against diagonalization ----
ks = rng.uniform(-1, 1, size=(200, 3)) * 2 * kunit
c4, s4 = np.cos(ks * a / 4), np.sin(ks * a / 4)
c2, s2 = np.cos(ks * a / 2), np.sin(ks * a / 2)
f2 = 16 * t**2 * (c4.prod(1)**2 + s4.prod(1)**2)
g = s2 * (np.roll(c2, -1, axis=1) - np.roll(c2, -2, axis=1))
E = np.sqrt(f2 + 16 * lam**2 * (g**2).sum(1))
assert np.allclose(np.linalg.eigvalsh(fkm(ks)), np.stack([-E, -E, E, E], 1), atol=1e-9)
sg = np.einsum('ni,ijk->njk', g, sig)
assert np.allclose(fkm(ks)[:, :2, :2], -4 * lam * sg, atol=1e-10)
assert np.allclose(fkm(ks)[:, 2:, 2:], 4 * lam * sg, atol=1e-10)

# ---- locate every touching point ----
axes_found, closed, starts = set(), 0, 40
for _ in range(starts):
    res = minimize(lambda x: gap(kunit * x)**2, rng.uniform(-1, 1, 3), method='BFGS')
    if gap(kunit * res.x) < 1e-3:
        n = np.rint(res.x).astype(int)
        assert np.max(abs(res.x - n)) < 1e-2
        parity = n % 2
        assert len(set(parity)) == 2          # mixed parity: an X point
        odd_one = [i for i in range(3) if np.sum(parity == parity[i]) == 1][0]
        axes_found.add(odd_one)
        closed += 1
assert axes_found == {0, 1, 2}
n_grid = 24
frac = np.array(list(itertools.product(range(n_grid), repeat=3))) / n_grid
grid = frac @ np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
x_points = [p for p in itertools.product(range(-2, 4), repeat=3)
            if len({n % 2 for n in p}) == 2]
distance = cKDTree(np.array(x_points)).query(grid)[0]
exclusion = 0.2
far_gap = gap(kunit * grid[distance > exclusion]).min()
assert far_gap > 0.1

W = kunit * np.array([1, 0.5, 0])
gap_W = gap(W)
assert abs(gap_W - 16 * lam) < 1e-9
line = kunit * np.array([[1, y, 0] for y in np.linspace(0, 1, 11)])
line_gap_no_so = gap(line, lam=0.0).max()
assert line_gap_no_so < 1e-9
assert np.allclose(gap(line), 16 * lam * abs(np.sin(line[:, 1] * a / 2)), atol=1e-9)
all_X = kunit * np.eye(3)
assert np.max(abs(np.linalg.eigvalsh(fkm(all_X)))) < 1e-9
gap_distorted = gap(all_X, dt=dt)
assert np.allclose(gap_distorted, 2 * dt, atol=1e-9)

h = 1e-5
v_par = gap(X + [0, 0, h]) / (2 * h)
v_perp = gap(X + [h, 0, 0]) / (2 * h)
v_diag = gap(X + np.array([h, h, 0]) / np.sqrt(2)) / (2 * h)
assert abs(v_par - t * a) < 1e-5 and abs(v_perp - 4 * lam * a) < 1e-5
assert abs(v_diag - v_perp) < 1e-5
to_speed = 1e-10 * const.e / const.hbar
q0 = 0.1
E_z, E_x = gap(X + [0, 0, q0]) / 2, gap(X + [q0, 0, 0]) / 2

print(f"lattice constant a = {a:.1f} angstrom")
print(f"hopping t = {t:.2f} eV, spin-orbit lambda = {lam:.2f} eV")
print(f"distance Gamma-X = 2 pi/a = {kunit:.4f} 1/angstrom")
print(f"operations in little co-group of X = {len(group)}")
print(f"mean |character|^2 (1 = irreducible) = {irreducibility:.6f}")
print(f"linear constants allowed with time reversal = {n_full:.3f}")
print(f"linear constants allowed without time reversal = {n_unitary:.3f}")
print("-- plane-wave model at X --")
print(f"energy unit (2 pi/a)^2/2 = {E_unit:.4f} eV")
print(f"potential depth = {depth:.2f} units, spin-orbit strength = {so_strength:.2f}")
print(f"plane waves = {len(K0)}, states = {2 * len(K0)}, quartets = {len(quartets)}")
print(f"largest spread inside a quartet = {spread:.1e} eV")
for i, level in enumerate(levels):
    print(f"fourfold level {i + 1} above the lowest = {level - levels[0]:.4f} eV")
print(f"unequal atoms: lowest quartet splits by {unequal_split:.4f} eV")
print(f"lowest level, slope along qz = {s_z:.4f} eV angstrom")
print(f"lowest level, slope along qx = {s_x:.4f} eV angstrom")
print(f"lowest level, slope along qx=qy = {s_d:.4f} eV angstrom")
print(f"no spin-orbit: slope along qx = {s_x0:.1e} eV angstrom")
print(f"no spin-orbit: slope along qx=qy = {s_d0:.1e} eV angstrom")
print("-- Fu-Kane-Mele model --")
print(f"gap searches = {starts}, ended at a touching point = {closed}")
print(f"inequivalent touching points found (all X) = {len(axes_found)}")
print(f"grid = {n_grid}^3 points, excluded radius about X = {exclusion:.2f} (2 pi/a)")
print(f"smallest gap on the grid outside that radius = {far_gap:.4f} eV")
print(f"gap at W = {gap_W:.4f} eV")
print(f"largest gap on X-W line without spin-orbit = {line_gap_no_so:.1e} eV")
print(f"v_parallel = {v_par:.4f} eV angstrom = {v_par * to_speed:.3e} m/s")
print(f"v_perp = {v_perp:.4f} eV angstrom = {v_perp * to_speed:.3e} m/s")
print(f"test wave number q = {q0:.2f} 1/angstrom")
print(f"E along qz: exact {E_z:.5f} eV, linear {v_par * q0:.5f} eV")
print(f"E along qx: exact {E_x:.5f} eV, linear {v_perp * q0:.5f} eV")
print(f"linear excess along qz = {100 * (v_par * q0 / E_z - 1):.2f} percent")
print(f"linear excess along qx = {100 * (v_perp * q0 / E_x - 1):.2f} percent")
print(f"one bond changed by {dt:.2f} eV: gaps at the three X points = "
      + ", ".join(f"{x:.4f}" for x in gap_distorted) + " eV")
print("done: every assertion held")
```

Printed output:

```
lattice constant a = 6.0 angstrom
hopping t = 1.00 eV, spin-orbit lambda = 0.10 eV
distance Gamma-X = 2 pi/a = 1.0472 1/angstrom
operations in little co-group of X = 16
mean |character|^2 (1 = irreducible) = 1.000000
linear constants allowed with time reversal = 2.000
linear constants allowed without time reversal = 3.000
-- plane-wave model at X --
energy unit (2 pi/a)^2/2 = 4.1781 eV
potential depth = 0.30 units, spin-orbit strength = 0.05
plane waves = 64, states = 128, quartets = 32
largest spread inside a quartet = 1.5e-13 eV
fourfold level 1 above the lowest = 0.0000 eV
fourfold level 2 above the lowest = 7.5557 eV
fourfold level 3 above the lowest = 8.4699 eV
fourfold level 4 above the lowest = 17.1533 eV
fourfold level 5 above the lowest = 19.5391 eV
fourfold level 6 above the lowest = 20.9396 eV
fourfold level 7 above the lowest = 21.9281 eV
unequal atoms: lowest quartet splits by 4.0607 eV
lowest level, slope along qz = 4.3103 eV angstrom
lowest level, slope along qx = 0.0860 eV angstrom
lowest level, slope along qx=qy = 0.0860 eV angstrom
no spin-orbit: slope along qx = 1.4e-09 eV angstrom
no spin-orbit: slope along qx=qy = 2.5e-05 eV angstrom
-- Fu-Kane-Mele model --
gap searches = 40, ended at a touching point = 40
inequivalent touching points found (all X) = 3
grid = 24^3 points, excluded radius about X = 0.20 (2 pi/a)
smallest gap on the grid outside that radius = 1.1137 eV
gap at W = 1.6000 eV
largest gap on X-W line without spin-orbit = 9.2e-16 eV
v_parallel = 6.0000 eV angstrom = 9.116e+05 m/s
v_perp = 2.4000 eV angstrom = 3.646e+05 m/s
test wave number q = 0.10 1/angstrom
E along qz: exact 0.59775 eV, linear 0.60000 eV
E along qx: exact 0.23642 eV, linear 0.24000 eV
linear excess along qz = 0.38 percent
linear excess along qx = 1.52 percent
one bond changed by 0.10 eV: gaps at the three X points = 0.2000, 0.2000, 0.2000 eV
done: every assertion held
```
